# How long adsorbed dopants stay on a two-dimensional channel: test program

```python
"""Residence time of an adsorbed dopant.
Result under test: tau = exp(E/(kB*T))/nu, with E the binding energy,
nu the attempt frequency, T the temperature, kB Boltzmann's constant.
The independent road is the thermal flux out of a potential well,
obtained by quadrature. Model setting: NO2 on epitaxial graphene on SiC.
Internal units are SI; binding energies are passed in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

kB, h, eV = const.k, const.h, const.e
nu = 1e13
T = 300.0
mass = 46 * const.atomic_mass
weak, strong = 0.1, 1.0
density = 1e12 * 1e4          # dopants per square metre
kT = kB * T
torr = const.torr


def lifetime(E, temperature=T, frequency=nu):
    return np.exp(E * eV / (kB * temperature)) / frequency


# Outward flux per unit density, from the Maxwell distribution
half_flux = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                 0, np.inf)[0]
v_out = half_flux * np.sqrt(kT / mass)
assert abs(v_out / np.sqrt(kT/(2*np.pi*mass)) - 1) < 1e-8


def flux_lifetime(E):
    """Well population divided by outward flux at the well edge."""
    sigma = np.sqrt(kT / mass) / (2*np.pi*nu)
    edge = np.sqrt(2 * E * eV / kT)
    well = sigma * quad(lambda u: np.exp(-u*u/2), -10, edge,
                        points=[0], limit=200)[0]
    return well * np.exp(E * eV / kT) / v_out


tau_w, tau_s = lifetime(weak), lifetime(strong)
# The finite well edge removes a small Gaussian tail at weak binding.
dev_w = flux_lifetime(weak) / tau_w - 1
dev_s = flux_lifetime(strong) / tau_s - 1
assert abs(dev_w) < 0.01 and abs(dev_s) < 1e-6
assert 1e-12 < tau_w < 1e-11
assert 1.5 < tau_s / 3600 < 2.0

# Count separate attempts and compare with continuous decay
p_w = np.exp(-weak * eV / kT)
survival = (1 - p_w) ** np.arange(5000)
assert abs(survival.sum() / nu / tau_w - 1) < 1e-9
n_attempts = int(round(1 / p_w))
# Discrete and continuous decay differ by about p/2 relative.
assert abs(survival[n_attempts] / np.exp(-1) - 1) < p_w

# Binding for a ten-year mean life: formula against flux root
ten_years = 10 * const.year
E_ten = kT * np.log(nu * ten_years) / eV
E_root = brentq(lambda E: np.log(flux_lifetime(E)/ten_years), 0.5, 2)
assert abs(E_ten - E_root) < 1e-6

# Temperature sensitivity
slope = -strong * eV / (kB * T**2)
dT = 0.01
slope_num = (np.log(lifetime(strong, T+dT))
             - np.log(lifetime(strong, T-dT))) / (2*dT)
assert abs(slope_num / slope - 1) < 1e-6

# Frequency of a Morse well with a rough inverse range
inverse_range = 12e9


def morse_frequency(E):
    return inverse_range / (2*np.pi) * np.sqrt(2*E*eV/mass)


for E in (weak, strong):
    dz = 1e-13

    def potential(z):
        return E * eV * (1 - np.exp(-inverse_range*z))**2

    curvature = (potential(dz) - 2*potential(0) + potential(-dz)) / dz**2
    nu_num = np.sqrt(curvature / mass) / (2*np.pi)
    assert abs(nu_num / morse_frequency(E) - 1) < 1e-4
nu_w, nu_s = morse_frequency(weak), morse_frequency(strong)


def morse_factor(E, gap=0.01):
    """Morse/harmonic lifetime; exit lies gap*kT below the top."""
    b = E * eV / kT
    end = -np.log(1 - np.sqrt(1 - gap/b))
    area = quad(lambda x: np.exp(-b*(1-np.exp(-x))**2), -3, end,
                points=[0], limit=300)[0]
    return area / np.sqrt(np.pi/b) * np.exp(-gap)


anh_w, anh_s = morse_factor(weak), morse_factor(strong)
# Deep-well expansion; the exit gap itself shifts the value by 1 percent.
assert abs(anh_s - (1 + kT/(2*strong*eV))) < 0.015

# Quantized vibration: explicit level sum against closed form
x = h * nu / kT
levels = np.exp(-(np.arange(200) + 0.5) * x).sum()
quantum = x / (2*np.sinh(x/2))
assert abs(levels * x / quantum - 1) < 1e-10

# In-plane motion taken as harmonic about one site, free on leaving.
# With these values a cosine corrugation has a barrier of only about
# 1.8 kT, so the dopant is hardly localized and the factor is rough.
site_area, nu_par = 0.05e-18, 1e12
slide = 2*np.pi*mass*nu_par**2*site_area/kT
width = np.sqrt(kT/mass) / (2*np.pi*nu_par)
line = width * quad(lambda u: np.exp(-u*u/2), -10, 10, points=[0])[0]
assert abs(site_area / line**2 / slide - 1) < 1e-7


# Gas return: ideal-gas pressure that would hold the chosen sheet
# density if every arrival sticks. For NO2 at 300 K the weak-binding
# value cannot be reached, because the gas condenses first.
def holding_pressure(tau):
    return density * np.sqrt(2*np.pi*mass*kT) / tau


P_w, P_s = holding_pressure(tau_w), holding_pressure(tau_s)
for tau, pressure in ((tau_w, P_w), (tau_s, P_s)):
    arrival = pressure / kT * v_out
    sol = solve_ivp(lambda s, y: [arrival*tau/density - y[0]],
                    (0, 20), [0.0], rtol=1e-9, atol=1e-11)
    assert abs(sol.y[0, -1] - 1) < 1e-6

print(f"Attempt frequency: {nu:.1e} 1/s")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kB*T: {kT/eV:.6f} eV")
print(f"Weak, strong binding: {weak:.1f}, {strong:.1f} eV")
print(f"E/(kB*T), weak: {weak*eV/kT:.4f}")
print(f"E/(kB*T), strong: {strong*eV/kT:.4f}")
print(f"Boltzmann factor exp(E/kBT), weak: {1/p_w:.2f}")
print(f"Boltzmann factor exp(E/kBT), strong: {tau_s*nu:.4e}")
print(f"Mean lifetime, weak: {tau_w*1e12:.3f} ps")
print(f"Mean lifetime, strong: {tau_s:.0f} s = {tau_s/3600:.3f} h")
print(f"Lifetime ratio strong/weak: {tau_s/tau_w:.3e}")
print(f"Half-life, strong: {tau_s*np.log(2)/3600:.3f} h")
print(f"Fraction left after 1 h, strong: {np.exp(-3600/tau_s):.3f}")
print(f"Flux test, weak: lifetime deviation {100*dev_w:.3f} %")
print(f"Flux test, strong: lifetime deviation {100*dev_s:.1e} %")
print(f"Binding step for tenfold life: {kT*np.log(10)/eV:.4f} eV")
print(f"Binding for 10-year mean life: {E_ten:.3f} eV")
print(f"d ln(tau)/dT, strong: {slope:.4f} 1/K")
print(f"Lifetime at 310 K, strong: {lifetime(strong,310):.0f} s")
print(f"Lifetime at 400 K, strong: {lifetime(strong,400):.3f} s")
print(f"Molecular mass: {mass/const.atomic_mass:.0f} u")
print(f"Morse inverse range: {inverse_range*1e-9:.0f} 1/nm")
print(f"Morse frequency, weak: {nu_w:.2e} 1/s")
print(f"Morse frequency, strong: {nu_s:.2e} 1/s")
print(f"Lifetime at that frequency, weak: "
      f"{lifetime(weak, T, nu_w)*1e12:.1f} ps")
print(f"Lifetime at that frequency, strong: "
      f"{lifetime(strong, T, nu_s)/3600:.2f} h")
print(f"Anharmonic and exit-gap lifetime factor, weak: {anh_w:.2f}")
print(f"Anharmonic and exit-gap lifetime factor, strong: {anh_s:.2f}")
print(f"Vibration quantum h*nu: {h*nu/eV:.4f} eV")
print(f"Quantum lifetime factor: {quantum:.3f}")
print(f"Site area: {site_area*1e18:.2f} nm2")
print(f"In-plane frequency: {nu_par:.1e} 1/s")
print(f"In-plane freedom rate factor: {slide:.2f}")
print(f"Strong lifetime with that factor: {tau_s/slide/3600:.2f} h")
print(f"Dopant sheet density: {density*1e-4:.1e} 1/cm2")
print(f"Holding partial pressure, weak: {P_w/torr:.0f} Torr")
print(f"Holding partial pressure, strong: {P_s/torr:.2e} Torr")
print("OK")
```

Running it gives:

```
Attempt frequency: 1.0e+13 1/s
Temperature: 300 K
Thermal energy kB*T: 0.025852 eV
Weak, strong binding: 0.1, 1.0 eV
E/(kB*T), weak: 3.8682
E/(kB*T), strong: 38.6817
Boltzmann factor exp(E/kBT), weak: 47.85
Boltzmann factor exp(E/kBT), strong: 6.2988e+16
Mean lifetime, weak: 4.785 ps
Mean lifetime, strong: 6299 s = 1.750 h
Lifetime ratio strong/weak: 1.316e+15
Half-life, strong: 1.213 h
Fraction left after 1 h, strong: 0.565
Flux test, weak: lifetime deviation -0.271 %
Flux test, strong: lifetime deviation 1.8e-13 %
Binding step for tenfold life: 0.0595 eV
Binding for 10-year mean life: 1.280 eV
d ln(tau)/dT, strong: -0.1289 1/K
Lifetime at 310 K, strong: 1809 s
Lifetime at 400 K, strong: 0.398 s
Molecular mass: 46 u
Morse inverse range: 12 1/nm
Morse frequency, weak: 1.24e+12 1/s
Morse frequency, strong: 3.91e+12 1/s
Lifetime at that frequency, weak: 38.7 ps
Lifetime at that frequency, strong: 4.47 h
Anharmonic and exit-gap lifetime factor, weak: 1.29
Anharmonic and exit-gap lifetime factor, strong: 1.00
Vibration quantum h*nu: 0.0414 eV
Quantum lifetime factor: 0.901
Site area: 0.05 nm2
In-plane frequency: 1.0e+12 1/s
In-plane freedom rate factor: 5.79
Strong lifetime with that factor: 0.30 h
Dopant sheet density: 1.0e+12 1/cm2
Holding partial pressure, weak: 699 Torr
Holding partial pressure, strong: 5.31e-13 Torr
OK
```
